# Spin-summed Bloch overlaps for hole scattering in the spherical Luttinger model: test program

```python
"""Bloch overlaps of holes in the spherical Luttinger model (J = 3/2).

Result under test: for scattering through the angle theta, the squared overlap
summed over the two final states of a doublet is
    (1 + 3 cos^2 theta)/4   heavy-heavy and light-light,
    3 sin^2 theta / 4       heavy-light and light-heavy,
for every initial state of the doublet.
Symbols: g1, g2, g3 Luttinger parameters; gs their spherical average replacing
g2 and g3; k wave vector; m_h, m_l heavy and light masses; eps permittivity;
kappa inverse screening length; V(q) = 4 pi/[eps (q^2 + kappa^2)].
Hole energies are positive. Atomic units inside, other units in the printout.
The material parameters are rough typical values for germanium.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq

HARTREE = constants.physical_constants["Hartree energy in eV"][0]
BOHR = constants.physical_constants["Bohr radius"][0] * 1e10      # angstrom
TIME = constants.physical_constants["atomic unit of time"][0]     # second
rng = np.random.default_rng(7)


def angular_momentum(size):
    m = np.arange(size, -size - 1, -1)
    raising = np.diag(np.sqrt(size * (size + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(raising + raising.T) / 2,
                     (raising - raising.T) / 2j, np.diag(m)], dtype=complex)


J = angular_momentum(1.5)
L = np.array([np.kron(a, np.eye(2)) for a in angular_momentum(1.0)])
S = np.array([np.kron(np.eye(3), a) for a in angular_momentum(0.5)])
L_DOT_S = sum(L[i] @ S[i] for i in range(3))


def luttinger(k, g1, g2, g3):
    h = (g1 + 2.5 * g2) * (k @ k) / 2 * np.eye(4, dtype=complex)
    for i in range(3):
        h -= g2 * k[i]**2 * J[i] @ J[i]
        for j in range(i):
            h -= g3 * k[i] * k[j] * (J[i] @ J[j] + J[j] @ J[i])
    return h


def six_band(k, g1, gs, split):
    """p orbitals with spin; the split-off doublet lies at energy 'split'."""
    kl = np.tensordot(k, L, 1)
    k2 = k @ k
    return (g1 * k2 / 2 * np.eye(6) - 3 * gs * (kl @ kl - 2 * k2 / 3 * np.eye(6))
            + split * (np.eye(6) - 2 * L_DOT_S) / 3)


def doublet(h, band):
    """Band 0 is heavy (lowest hole energy), band 1 is light."""
    return np.linalg.eigh(h)[1][:, 2 * band:2 * band + 2]


def summed_overlap(initial, final):
    """One value per initial state, summed over the final doublet."""
    return (abs(initial.conj().T @ final)**2).sum(axis=1)


def overlap_formula(a, b, cosine):
    same = (1 + 3 * cosine**2) / 4
    return same if a == b else 3 * (1 - cosine**2) / 4


def random_direction():
    v = rng.normal(size=3)
    return v / np.linalg.norm(v)


# ---- rough germanium parameters and the chosen conditions
g1, g2, g3 = 13.4, 4.2, 5.7
eps, split_ev, binding_ev, lattice = 16.0, 0.29, 0.011, 5.66
deformation_ev, modulus_ev_a3 = 4.0, 0.8
temperature, density_cm3, energy_ev = 77.0, 3e15, 0.020

gs = (2 * g2 + 3 * g3) / 5
m_h, m_l = 1 / (g1 - 2 * gs), 1 / (g1 + 2 * gs)
kt_ev = constants.k * temperature / constants.e
kt, energy = kt_ev / HARTREE, energy_ev / HARTREE
density = density_cm3 * (BOHR * 1e-8)**3
k_h, k_l = np.sqrt(2 * m_h * energy), np.sqrt(2 * m_l * energy)
masses, momenta = (m_h, m_l), (k_h, k_l)

# ---- masses, matrix elements and projectors
n = random_direction()
levels = np.linalg.eigvalsh(luttinger(n, g1, gs, gs))
assert np.allclose(levels, [0.5 / m_h] * 2 + [0.5 / m_l] * 2)
assert np.allclose(np.diag(J[0] @ J[0]).real, [0.75, 1.75, 1.75, 0.75])
cross = J[0] @ J[2] + J[2] @ J[0]
for pair in ([0, 3], [1, 2]):
    assert np.allclose(cross[np.ix_(pair, pair)], 0)
    block = (J[0] @ J[0])[np.ix_(pair, pair)]
    assert np.allclose(block, block[0, 0] * np.eye(2))
helicity2 = np.tensordot(n, J, 1) @ np.tensordot(n, J, 1)
for band, projector in enumerate([(helicity2 - np.eye(4) / 4) / 2,
                                  (9 * np.eye(4) / 4 - helicity2) / 2]):
    states = doublet(luttinger(n, g1, gs, gs), band)
    assert np.allclose(states @ states.conj().T, projector)

# ---- overlaps by diagonalization, and sizes of warping and of split-off mixing
# (the latter in the spherical model, where heavy holes do not mix with that band)
warp_errors, split_errors, strong_errors = [], [], []
split = split_ev / HARTREE
for _ in range(400):
    n1, n2 = random_direction(), random_direction()
    cosine = n1 @ n2
    for a in range(2):
        for b in range(2):
            target = overlap_formula(a, b, cosine)
            value = summed_overlap(doublet(luttinger(n1, g1, gs, gs), a),
                                   doublet(luttinger(n2, g1, gs, gs), b))
            assert np.allclose(value, target, atol=1e-10)
            value = summed_overlap(doublet(luttinger(n1, g1, g2, g3), a),
                                   doublet(luttinger(n2, g1, g2, g3), b))
            warp_errors.append(value[0] - target)
            for delta, store in ((split, split_errors), (100.0, strong_errors)):
                value = summed_overlap(
                    doublet(six_band(momenta[a] * n1, g1, gs, delta), a),
                    doublet(six_band(momenta[b] * n2, g1, gs, delta), b))
                store.append(value[0] - target)
assert np.max(np.abs(strong_errors)) < 1e-4    # strong spin-orbit limit

# ---- helicity-resolved heavy overlaps
for theta in (0.4, 1.3, 2.6):
    tilted = np.linalg.eigh(np.sin(theta) * J[0] + np.cos(theta) * J[2])[1]
    assert np.isclose(abs(tilted[0, 3])**2, np.cos(theta / 2)**6)
    assert np.isclose(abs(tilted[0, 0])**2, np.sin(theta / 2)**6)

# ---- overlaps on an angular grid, from diagonalization only
cosines, cos_weights = np.polynomial.legendre.leggauss(400)


def diagonalized_overlap(a, b, cosine):
    direction = np.array([np.sqrt(max(0.0, 1 - cosine**2)), 0.0, cosine])
    start = doublet(luttinger(np.array([0.0, 0.0, 1.0]), g1, gs, gs), a)
    return summed_overlap(start, doublet(luttinger(direction, g1, gs, gs), b))[0]


grid = {b: np.array([diagonalized_overlap(0, b, x) for x in cosines])
        for b in range(2)}
sphere_average = [cos_weights @ grid[b] / 2 for b in range(2)]
momentum_average = cos_weights @ (grid[0] * (1 - cosines)) / 2
assert np.allclose(sphere_average + [momentum_average], 0.5)

# ---- screening: Boltzmann form against the full Fermi distribution
kappa = np.sqrt(4 * np.pi * density / (eps * kt))
valence_density = 2 * sum((m * kt / (2 * np.pi))**1.5 for m in masses)


def hole_density(eta):
    """Density at chemical potential eta*kt, from the density of states."""
    prefactor = sum(2 * m * np.sqrt(2 * m) / (2 * np.pi**2) for m in masses)
    integral = quad(lambda y: 2 * y**2 / (np.exp(y**2 - eta) + 1), 0, 9,
                    epsabs=0, epsrel=1e-10, limit=200)[0]
    return prefactor * kt**1.5 * integral


assert np.isclose(hole_density(-20) * np.exp(20), valence_density, rtol=1e-6)
eta = brentq(lambda x: np.log(hole_density(x) / density), -15, 5)
slope = (hole_density(eta + 1e-3) - hole_density(eta - 1e-3)) / (2e-3 * kt)
kappa2_change = 4 * np.pi * slope / eps / kappa**2 - 1
assert abs(kappa2_change) < 0.05

# ---- Fourier transform of the screened Coulomb potential
transform = 4 * np.pi / (eps * k_h) * quad(
    lambda r: np.exp(-kappa * r), 0, 40 / kappa,
    weight="sin", wvar=k_h, limit=500)[0]
assert np.isclose(transform, 4 * np.pi / (eps * (k_h**2 + kappa**2)), rtol=1e-6)


# ---- rates
def coulomb_integral(s, with_overlap):
    """Integral of t G/(t+s)^2 over t = 1 - cos(theta), via t = s(e^u - 1)."""
    def integrand(u):
        t = s * np.expm1(u)
        factor = overlap_formula(0, 0, 1 - t) if with_overlap else 1.0
        return -np.expm1(-u) * factor
    return quad(integrand, 0, np.log1p(2 / s), epsabs=1e-10, limit=200)[0]


tiny = 1e-6
assert abs(coulomb_integral(tiny, True) - np.log(2 / tiny) + 2.5) < 2e-4
assert abs(coulomb_integral(tiny, False) - np.log(2 / tiny) + 1.0) < 2e-4

s = kappa**2 / (2 * k_h**2)
log_with, log_without = coulomb_integral(s, True), coulomb_integral(s, False)
intra_unit = 2 * np.pi * density * m_h / (eps**2 * k_h**3)
intra_with, intra_without = intra_unit * log_with, intra_unit * log_without
a_par = (k_h**2 + k_l**2 + kappa**2) / (2 * k_h * k_l)
inter_unit = np.pi * density * m_l / (eps**2 * k_h**2 * k_l)
inter_with = 3 * inter_unit * (a_par * np.log((a_par + 1) / (a_par - 1)) - 2)
inter_without = 4 * inter_unit / (a_par**2 - 1)


def broadened_rate(band, angular_factor):
    """Golden rule over k' with a narrow Gaussian instead of the delta."""
    width = 0.002 * energy
    low, high = [np.sqrt(2 * masses[band] * (energy + c * width)) for c in (-6, 6)]
    nodes, weights = np.polynomial.legendre.leggauss(60)
    k = (high + low) / 2 + (high - low) / 2 * nodes
    dk = (high - low) / 2 * weights
    gauss = np.exp(-((k**2 / (2 * masses[band]) - energy) / width)**2 / 2)
    gauss /= width * np.sqrt(2 * np.pi)
    q2 = k_h**2 + k[:, None]**2 - 2 * k_h * k[:, None] * cosines
    potential2 = (4 * np.pi / (eps * (q2 + kappa**2)))**2
    angular = potential2 @ (cos_weights * angular_factor)
    return 2 * np.pi * density * (dk * k**2 * gauss) @ angular / (2 * np.pi)**2


for formula, numerical in (
        (intra_with, broadened_rate(0, grid[0] * (1 - cosines))),
        (intra_without, broadened_rate(0, 1 - cosines)),
        (inter_with, broadened_rate(1, grid[1])),
        (inter_without, broadened_rate(1, np.ones_like(cosines)))):
    # tolerance covers the finite width of the Gaussian
    assert abs(numerical / formula - 1) < 2e-3

# ---- further neglected effects
neutral_ratio = 4 * density * np.exp(binding_ev / kt_ev) / valence_density
coulomb_parameter = m_h / (eps * k_h)
q_ratio = 2 * k_h / BOHR / (2 * np.pi * np.sqrt(3) / lattice)
modulus = modulus_ev_a3 / HARTREE * BOHR**3
phonon_rate = (2 * np.pi * (deformation_ev / HARTREE)**2 * kt / modulus
               * m_h * k_h / (2 * np.pi**2) * momentum_average)

print("Overlaps from diagonalization: angle (deg), heavy-heavy, heavy-light")
for degrees in (0, 30, 60, 90, 120, 180):
    c = np.cos(np.radians(degrees))
    print(f"  {degrees:3d}  {diagonalized_overlap(0, 0, c):.4f}"
          f"  {diagonalized_overlap(0, 1, c):.4f}")
print(f"Sphere average, heavy-heavy and heavy-light: "
      f"{sphere_average[0]:.4f} {sphere_average[1]:.4f}")
print(f"Rough Luttinger parameters g1, g2, g3: {g1} {g2} {g3}")
print(f"Spherical average of g2 and g3: {gs:.2f}")
print(f"Heavy and light mass (electron masses): {m_h:.4f} {m_l:.4f}")
print(f"Rough relative permittivity: {eps:.0f}")
print(f"Temperature: {temperature:.0f} K; thermal energy: {kt_ev:.5f} eV")
print(f"Ionized acceptors = free holes: {density_cm3:.1e} cm^-3")
print(f"Hole energy: {energy_ev:.3f} eV")
print(f"Heavy wave vector: {k_h / BOHR:.5f} 1/angstrom")
print(f"Light wave vector: {k_l / BOHR:.5f} 1/angstrom")
print(f"Screening length: {BOHR / kappa:.1f} angstrom")
print(f"Screening parameter s: {s:.6f}")
print(f"Coulomb integral with overlap: {log_with:.4f}")
print(f"Coulomb integral without overlap: {log_without:.4f}")
print(f"Difference of the two: {log_without - log_with:.4f}")
print(f"Small-s forms, with and without: "
      f"{np.log(2 / s) - 2.5:.4f} {np.log(2 / s) - 1:.4f}")
print(f"Heavy intraband momentum rate, with overlap: {intra_with / TIME:.3e} 1/s")
print(f"  same without overlap: {intra_without / TIME:.3e} 1/s")
print(f"  ratio with/without: {intra_with / intra_without:.4f}")
print(f"Interband parameter a: {a_par:.4f}")
print(f"Heavy-to-light rate, with overlap: {inter_with / TIME:.3e} 1/s")
print(f"  same without overlap: {inter_without / TIME:.3e} 1/s")
print(f"  ratio with/without: {inter_with / inter_without:.4f}")
print("Neglected effects:")
print(f"Warping, overlap error rms and largest sampled: "
      f"{np.sqrt(np.mean(np.square(warp_errors))):.3f} "
      f"{np.max(np.abs(warp_errors)):.3f}")
print(f"Warped heavy mass along 100 and 111 (electron masses): "
      f"{1 / (g1 - 2 * g2):.3f} {1 / (g1 - 2 * g3):.3f}")
print(f"Rough split-off energy: {split_ev:.2f} eV")
print(f"Split-off mixing in the spherical model (none for heavy holes), overlap error rms and largest sampled: "
      f"{np.sqrt(np.mean(np.square(split_errors))):.4f} "
      f"{np.max(np.abs(split_errors)):.4f}")
print(f"Degeneracy, relative change of kappa^2: {kappa2_change:.5f}")
print(f"Rough acceptor binding energy: {binding_ev:.3f} eV")
print(f"Neutral acceptors per ionized one: {neutral_ratio:.3f}")
print(f"Coulomb parameter 1/(eps v), heavy hole: {coulomb_parameter:.3f}")
print(f"Rough lattice constant: {lattice:.2f} angstrom")
print(f"Largest q over shortest reciprocal vector: {q_ratio:.4f}")
print(f"Rough deformation potential: {deformation_ev:.1f} eV")
print(f"Rough elastic modulus: {modulus_ev_a3:.1f} eV/angstrom^3")
print(f"Acoustic-phonon heavy intraband momentum rate (the measured mobility of germanium implies a few times more): {phonon_rate / TIME:.2e} 1/s")
print(f"  relative to the impurity rate: {phonon_rate / intra_with:.2f}")
print("ALL CHECKS PASSED")
```

Output:

```
Overlaps from diagonalization: angle (deg), heavy-heavy, heavy-light
    0  1.0000  0.0000
   30  0.8125  0.1875
   60  0.4375  0.5625
   90  0.2500  0.7500
  120  0.4375  0.5625
  180  1.0000  0.0000
Sphere average, heavy-heavy and heavy-light: 0.5000 0.5000
Rough Luttinger parameters g1, g2, g3: 13.4 4.2 5.7
Spherical average of g2 and g3: 5.10
Heavy and light mass (electron masses): 0.3125 0.0424
Rough relative permittivity: 16
Temperature: 77 K; thermal energy: 0.00664 eV
Ionized acceptors = free holes: 3.0e+15 cm^-3
Hole energy: 0.020 eV
Heavy wave vector: 0.04050 1/angstrom
Light wave vector: 0.01491 1/angstrom
Screening length: 442.2 angstrom
Screening parameter s: 0.001559
Coulomb integral with overlap: 4.6852
Coulomb integral without overlap: 6.1587
Difference of the two: 1.4735
Small-s forms, with and without: 4.6572 6.1572
Heavy intraband momentum rate, with overlap: 6.708e+10 1/s
  same without overlap: 8.818e+10 1/s
  ratio with/without: 0.7607
Interband parameter a: 1.5462
Heavy-to-light rate, with overlap: 3.006e+09 1/s
  same without overlap: 7.582e+09 1/s
  ratio with/without: 0.3965
Neglected effects:
Warping, overlap error rms and largest sampled: 0.052 0.143
Warped heavy mass along 100 and 111 (electron masses): 0.200 0.500
Rough split-off energy: 0.29 eV
Split-off mixing in the spherical model (none for heavy holes), overlap error rms and largest sampled: 0.0013 0.0028
Degeneracy, relative change of kappa^2: -0.00177
Rough acceptor binding energy: 0.011 eV
Neutral acceptors per ionized one: 0.105
Coulomb parameter 1/(eps v), heavy hole: 0.911
Rough lattice constant: 5.66 angstrom
Largest q over shortest reciprocal vector: 0.0421
Rough deformation potential: 4.0 eV
Rough elastic modulus: 0.8 eV/angstrom^3
Acoustic-phonon heavy intraband momentum rate (the measured mobility of germanium implies a few times more): 5.33e+10 1/s
  relative to the impurity rate: 0.79
ALL CHECKS PASSED
```
